# Semiconductor Bloch Equations: Excitonic Mean Field and GKBA Scattering

**Q.** Optical equations for semiconductors contain a renormalized gap, a renormalized Rabi energy and scattering terms, all from one Coulomb interaction. Can these be separated without arbitrariness?

**A.** Yes, by factorization and by order in the interaction. Take two spinless bands, $a=c,v$, and a spatially homogeneous state:
$$H=\sum_{k,ab}a^\dagger_{ak}h^0_{k,ab}a_{bk}+\tfrac12\sum_{q\ne0}V_q\sum_{kk'ab}a^\dagger_{a,k+q}a^\dagger_{b,k'-q}a_{bk'}a_{ak}.$$
Here $V_q=V_{-q}$ is real and contains the inverse area. The background cancels $q=0$. The interaction conserves the band index, so Auger processes and the part of electron-hole exchange that needs band-changing matrix elements are left out.

Define $\rho_k^{ab}=\langle a^\dagger_{bk}a_{ak}\rangle$ and $J_{ak}=[a_{ak},H_{\rm int}]$. Either creation operator in $H_{\rm int}$ can be removed by the commutator. The two results are equal after relabelling and cancel the factor $1/2$:
$$J_{ak}=\sum_{q\ne0,k',c}V_q\,a^\dagger_{ck'}a_{c,k'+q}a_{a,k-q}.$$
Since $[a^\dagger,H]=-[a,H]^\dagger$,
$$i\hbar\dot\rho_k^{ab}=[h^0_k,\rho_k]^{ab}+\langle a^\dagger_{bk}J_{ak}\rangle-\langle J^\dagger_{bk}a_{ak}\rangle .$$
This is exact for $H$. The split comes from evaluating the four-operator averages.

**Q.** What does the uncorrelated part give?

**A.** For a Gaussian state, $\langle1^\dagger2^\dagger3\,4\rangle=\langle1^\dagger4\rangle\langle2^\dagger3\rangle-\langle1^\dagger3\rangle\langle2^\dagger4\rangle$. The first product needs $q=0$, which is excluded. The second needs $k'+q=k$ and gives
$$\langle a^\dagger_{bk}J_{ak}\rangle_0=-\sum_{q,c}V_q\rho^{ac}_{k-q}\rho^{cb}_k=(\Sigma^F_k\rho_k)^{ab},\qquad \Sigma^F_k=-\sum_qV_q\rho_{k-q}.$$
The conjugate term supplies $-\rho_k\Sigma^F_k$. Thus the mean field obeys $i\hbar\dot\rho_k=[h_k,\rho_k]$ with $h_k=h_k^0+\Sigma_k^F$.

**Q.** Where are the exciton and the optical field in that commutator?

**A.** Let $h^0_{cc}=E_c$, $h^0_{vv}=E_v$, $h^0_{cv}=-dE(t)$, and write $p=\rho^{cv}$, $f_e=\rho^{cc}$, $f_h=1-\rho^{vv}$. A filled valence band already shifts its own energy, so the ground-state bands are $e_c=E_c$ and $e_v=E_v-\sum_qV_q$. Then
$$h_{cc}=e_c-\sum_qV_qf_{e,k-q},\quad h_{vv}=e_v+\sum_qV_qf_{h,k-q},$$
$$h_{cv}=-\hbar\Omega_k,\qquad \hbar\Omega_k=dE+\sum_qV_qp_{k-q}.$$
The $cv$ element of the commutator is $(h_{cc}-h_{vv})p+h_{cv}(\rho^{vv}-\rho^{cc})$, and $\rho^{vv}-\rho^{cc}=1-f_e-f_h$. Therefore
$$i\hbar\dot p_k=\Big[e_c-e_v-\sum_qV_q(f_e+f_h)_{k-q}\Big]p_k-(1-f_e-f_h)\hbar\Omega_k+i\hbar\dot p_k|_{\rm coll}.$$
The $cc$ element is $h_{cv}\rho^{vc}-\rho^{cv}h_{vc}=\hbar(-\Omega p^*+\Omega^*p)$, so
$$\dot f_e=i(\Omega_kp_k^*-\Omega_k^*p_k)+\dot f_e|_{\rm coll}=-2\,{\rm Im}(\Omega_kp_k^*)+\dot f_e|_{\rm coll}.$$
A commutator has zero trace, so the mean-field part of $\dot f_h$ is the same. These are the semiconductor Bloch equations. Exchange diagonal in the bands shifts the gap, and exchange between the bands adds to the light field.

**Q.** Calling one part "field" and another "scattering" may be only naming. Is there a physical criterion?

**A.** A commutator conserves the eigenvalues of $\rho_k$, because $\frac{d}{dt}{\rm Tr}\rho_k^n=-\frac{in}{\hbar}{\rm Tr}(\rho_k^{n-1}[h_k,\rho_k])=0$. If every $\rho_k$ starts pure, $\rho_k^2=\rho_k$, and the $cc$ element gives $f_e(1-f_e)=|p|^2$ throughout. The mean field can move resonances and exchange polarization for population, but it cannot turn coherent pairs into incoherent ones.

A many-body calculation tests this. It has four momenta on a ring and two bands, with $\hbar=1$, $V_1=V_3=\lambda$, $V_2=0.6\lambda$, level energies of order one and drive elements near 0.3. The start is an uncorrelated mixed state. At $\lambda=1$ its initial derivative agrees with the Bloch equations to $2.4\times10^{-16}$. At time 1.5 the change of ${\rm Tr}\rho_k^2$ grows by a factor 4.00 when $\lambda$ doubles from 0.005 to 0.01. It is thus second order, whereas the excitonic terms are first order. The criterion works in one direction only. The second-order term also contains a part that conserves the eigenvalues and acts as an energy shift, about 9% of its squared norm at this time, so the separation itself rests on the factorization.

**Q.** How does the second-order part follow, rather than being added as a relaxation time?

**A.** Start uncorrelated at $t=0$ and treat $H_{\rm int}$ as a perturbation. The first-order change of $\langle a^\dagger_bJ_a\rangle$ is
$$-\frac i\hbar\int_0^tdt'\,\langle[a^\dagger_b(t)J_a(t),H_{\rm int}(t')]\rangle .$$
Contractions that pair operators at equal times only update the two factors of the mean-field product $\Sigma^F\rho$. The collision part has all four operators at $t$ paired with those at $t'$. Since $H_{\rm int}=\frac12\sum_eJ_e^\dagger a_e$, and either annihilator can pair with $a_b^\dagger(t)$, the factor $1/2$ cancels again:
$$\langle a^\dagger_bJ_a\rangle_{\rm corr}=-\frac i\hbar\int_0^tdt'\sum_e\big[\langle a_b^\dagger(t)a_e(t')\rangle\langle J_a(t)J_e^\dagger(t')\rangle-\langle a_e(t')a_b^\dagger(t)\rangle\langle J_e^\dagger(t')J_a(t)\rangle\big].$$
Define the Green's functions $G^<_{ab}(t,t')=i\langle a_b^\dagger(t')a_a(t)\rangle$ and $G^>_{ab}(t,t')=-i\langle a_a(t)a_b^\dagger(t')\rangle$. Likewise let $\Sigma^>_{ab}=-i\langle J_a(t)J_b^\dagger(t')\rangle$ and $\Sigma^<_{ab}=i\langle J_b^\dagger(t')J_a(t)\rangle$, with cross-time contractions only. The factors of $i$ cancel in each product, so the correlated average is $-iI_{ab}/\hbar$, where
$$I=\int_0^tdt'\,[\Sigma^>(t,t')G^<(t',t)-\Sigma^<(t,t')G^>(t',t)].$$
The conjugate average, with its minus sign in the equation of motion, gives $-iI^\dagger/\hbar$. Dividing by $i\hbar$,
$$\dot\rho_k|_{\rm coll}=-\frac{1}{\hbar^2}(I_k+I_k^\dagger).$$
The time-diagonal Kadanoff-Baym equation has this same form, with the full correlation self-energy and full Green's functions.

**Q.** And the self-energy itself?

**A.** Contract $J_a(t)J_b^\dagger(t')$. In the direct pairing $a_{a,k-q}$ meets $a_b^\dagger$, and the remaining pair forms a closed band trace. The factor is $(-i)(i)(i)(-i)=1$. The other pairing exchanges two annihilators and changes sign:
$$\begin{aligned}\Sigma^\gtrless_k={}&\sum_{q,k'}V_q^2\,G^\gtrless_{k-q}{\rm Tr}[G^\gtrless_{k'+q}G^\lessgtr_{k'}]\\&-\sum_{q,q'}V_qV_{q'}\,G^\gtrless_{k-q}G^\lessgtr_{k-q-q'}G^\gtrless_{k-q'} .\end{aligned}$$
In each product $G^\lessgtr$ runs from $t$ to $t'$ and has arguments $(t',t)$; the others have $(t,t')$. This is the second Born self-energy.

**Q.** It needs two-time functions, but the Bloch equations know only $\rho(t)$. Is this where the ansatz enters?

**A.** Yes. Under one-particle evolution $a(t)=U(t,t')a(t')$, so for $t>t'$
$$G^<(t,t')=iU\rho(t'),\qquad G^>(t,t')=-iU[1-\rho(t')],$$
$$G^<(t',t)=i\rho(t')U^\dagger,\qquad G^>(t',t)=-i[1-\rho(t')]U^\dagger.$$
Using these relations in the interacting system is the generalized Kadanoff-Baym ansatz, GKBA. The excitonic terms above never used it.

**Q.** How large is the reconstruction error?

**A.** The two-time function obeys $i\hbar\partial_t\langle a_b^\dagger(t')a_a(t)\rangle=(h^0\langle\cdots\rangle)_{ab}+\langle a_b^\dagger(t')J_a(t)\rangle$. The Gaussian part of the last average is $\Sigma^F$ times the two-time function, of order $V$. Its correlated remainder carries another $V$. Hence free propagation errs at order $V$, and mean-field propagation at order $V^2$.

On the ring, with $t'=0.6$ and $t=1.5$, the errors grow by factors 2.00 and 4.00 when $\lambda$ doubles from 0.005. At $\lambda=0.1$ they are 11.4% with free propagators and 1.6% with mean-field ones, relative to the norm of $G^<$ at the momentum examined. Most of this gain comes from the band-diagonal exchange, which alone gives 2.5%; the interband, excitonic exchange alone gives 11.7%. The mean field as a whole therefore also improves the propagators inside the scattering term. This does not raise the order of that term: third-order diagrams are still missing, and its error stays cubic in $V$.

The collision term starts at $V^2$, so even free propagators give its leading order. Its remaining error grows by 8.13 on the same doubling, close to the cubic factor 8. At $\lambda=0.1$ the leading-order formula misses 5.1% of the norm of the collision term.

**Q.** Does this contain the ordinary Boltzmann equation?

**A.** It does for incoherent populations. Let state 1 be $(a,k)$, state 2 $(b,k')$, state 3 $(a,k-q)$ and state 4 $(b,k'+q)$, with $\Delta=\varepsilon_1+\varepsilon_2-\varepsilon_3-\varepsilon_4$. In $\Sigma^>G^<$ the four factors of $i$ multiply to one and leave $f_1f_2(1-f_3)(1-f_4)e^{i\Delta(t-t')/\hbar}$. The other product gives the reverse process. Adding $I^\dagger$ produces $2\int_0^td\tau\cos(\Delta\tau/\hbar)$, so
$$\dot f_1=-\frac2\hbar\sum_{q,k',b}M\,\frac{\sin(\Delta t/\hbar)}{\Delta}\big[f_1f_2(1-f_3)(1-f_4)-f_3f_4(1-f_1)(1-f_2)\big],$$
with $M=V_q(V_q-\delta_{ab}V_{k-k_4})$, $V_0=0$, and $f$ denoting electron occupations in both bands. For a smooth continuum and times long compared with the inverse energy spread, $\sin(\Delta t/\hbar)/\Delta\to\pi\delta(\Delta)$, and the golden-rule factor $2\pi/\hbar$ appears. At shorter times energy is not yet sharply conserved in individual collisions.

**Q.** Then why not replace the polarization scattering by $-p_k/T_2$?

**A.** Because the band-independent interaction of this model forbids it as a microscopic law. The operator $\sum_ka^\dagger_{bk}a_{ak}$ generates a common rotation of the bands, which leaves every density $\sum_{kc}a^\dagger_{c,k+q}a_{ck}$ unchanged. It therefore commutes with $H_{\rm int}$. The mean-field contribution to the summed derivative also vanishes, since $\sum_{kk'}V_{k-k'}[\rho_{k'},\rho_k]$ is antisymmetric under $k\leftrightarrow k'$. What remains is
$$\sum_k\dot\rho_k|_{\rm coll}=0 .$$
A constant $T_2$ instead gives $-\sum_kp_k/T_2$, which is nonzero whenever the total polarization is. The rule needs the same $V_q$ for all band pairs. In a well with finite barriers the electron and hole form factors differ by several percent, so it holds there only approximately, and it says nothing about phonon or disorder scattering.

**Q.** If collisions conserve the total polarization, how can they damp the optical signal?

**A.** They do not reduce the sum at that instant. They move polarization between momenta, whose different pair energies then make the parts run out of phase.

A dilute plasma shows this. Keep terms linear in $p$ and in plasma density, and only the direct self-energy. Let $L_q(\tau)$ be the sum over $k'$ of the trace in $\Sigma^>$, and replace $V_q$ by a statically screened $W_q$. The leading terms of $I_{cv}$ are
$$\Sigma^>_{cc}G^<_{cv}\to W_q^2L_qU_{c,k-q}U^*_{v,k}\,p_k,\qquad \Sigma^>_{cv}G^<_{vv}\to-W_q^2L_qU_{c,k-q}U^*_{v,k}\,p_{k-q}.$$
The minus sign arises because the off-diagonal part of $1-\rho$ is $-p$. The adjoint integral gives the same difference with the electron and hole roles exchanged. For an isotropic plasma,
$$\dot p_k|_{\rm coll}=-\frac1{\hbar^2}\sum_qW_q^2\int_0^td\tau L_q(\tau)K_{kq}(\tau)[p_k-p_{k-q}]_{t-\tau},$$
$$K_{kq}=e^{-i(e_{c,k-q}-e_{v,k})\tau/\hbar}+e^{-i(e_{c,k}-e_{v,k-q})\tau/\hbar}.$$
The first term in the bracket is diagonal dephasing, and the second is in-scattering. They cancel as $q\to0$: a disturbance uniform over the pair shifts electron and hole oppositely and leaves the pair energy unchanged.

**Q.** What is the collision width of an exciton, then?

**A.** First set $f=0$ and drop collisions. With $s_b=\hbar^2/m_b$ and $s_r=s_e+s_h$, the polarization equation becomes the Wannier equation
$$\frac{s_rk^2}{2}\phi_k-\sum_qV_q\phi_{k-q}=-E_b\phi_k .$$
Now insert $p_k=P\phi_ke^{-iE_Xt/\hbar}$, with $P$ slow, and project on $\phi_k$. For a classical plasma partner $b$ the energy change is $s_bq^2/2+s_b\mathbf k'\!\cdot\mathbf q$. Its thermal variance is $\sigma_b^2=s_bk_BTq^2$, so
$$L_q(\tau)=\sum_bn_b\,e^{-is_bq^2\tau/2\hbar-\sigma_b^2\tau^2/2\hbar^2}.$$
Exchanging $k$ and $k-q$ in the second exponential of $K$ turns $\phi_k(\phi_k-\phi_{k-q})$ into $\phi_{k-q}(\phi_{k-q}-\phi_k)$. The sum of both is a square. The imaginary part of the long-time Gaussian integral shifts the line. With $\phi_k$ normalized, its real part gives the half-width
$$\hbar\gamma=\sqrt{\frac\pi2}\sum_bn_b\sum_q\frac{W_q^2}{\sigma_b}\sum_k e^{-\Delta_b^2/2\sigma_b^2}(\phi_k-\phi_{k-q})^2,$$
$$\Delta_b=E_b+\tfrac12\big(s_e|\mathbf k-\mathbf q|^2+s_hk^2+s_bq^2\big).$$
In $\Delta_b$ the first term is the binding energy. The momentum sums are integrals over $d^2k/(2\pi)^2$, and $W_q$ is energy times area. The width is positive, as damping requires.

**Q.** Every final state there costs the binding energy. Can an exciton not scatter and remain bound?

**A.** It can, and here the ansatz reaches a limit. The GKBA carries electron and hole with separate one-particle propagators, so the intermediate pair is unbound. Binding it needs repeated electron-hole interaction between the collision times, which is of higher order than $V^2$. Elastic exciton-carrier scattering, excitation to higher bound levels such as 2p, and the Coulomb correlation of the ionized pair are therefore all missing, even though the mean-field equation for $p$ contains the exciton.

**Q.** Put in numbers. Is the field renormalization noticeable?

**A.** Take rough values for a 10 nm GaAs well at 77 K: masses 0.067 and 0.11 $m_0$, permittivity 12.9, and one subband per band with infinite-barrier wavefunctions. Within this model the binding energy is 8.44 meV; the digits here and below serve comparisons inside the model, not predictions for a sample. For zero width the numerical value is 13.56 meV, against the two-dimensional result $4\,{\rm Ry}=13.62$ meV.

Let a 1 ps pulse be tuned to the exciton, with peak field 0.001 MV/cm, or 0.1 mV/nm, and dipole length 0.5 nm. In the rotating-wave approximation the drive is half the Rabi energy,
$$\tfrac12(0.5\ {\rm nm})(0.1\ {\rm meV/nm})=0.025\ {\rm meV}.$$
At the pulse peak the renormalized value near $k=0$ is 0.766 meV, 31 times larger. The Wannier equation explains the size. At $k=0$ it gives $\sum_qV_qp_{-q}=E_bp_0$ for a 1s polarization. The final occupation 0.0322 implies $|p_0|=\sqrt{0.0322\times0.9678}=0.177$. About half has built up at the peak, giving $8.44\times0.0885\simeq0.75$ meV. The factor 31 thus measures stored polarization and is not a fixed material constant.

The pulse leaves $1.0\times10^9$ pairs per cm² in the one spin species that the equations describe. These values use a momentum cutoff of 0.8 nm⁻¹. Removing it raises the binding energy to 8.45 meV, each $p_k$ by about 3%, and the summed polarization, the density, the occupations and the shifts below by about 6%. Without Coulomb terms, the same pulse retuned to the gap leaves $2.8\times10^7$ cm⁻².

**Q.** Should the gap reduction not pull the exciton line down as well?

**A.** Blocking weakens the excitonic field at the same time. For frozen populations $f_e=f_h=f$, first-order perturbation theory gives
$$\delta E_X=-2\sum_{k,q}V_q\phi_k^2f_{k-q}+2\sum_{k,q}V_q\phi_kf_k\phi_{k-q}.$$
With the populations left by the pulse this is $-0.225+0.276=+0.051$ meV. Diagonalization gives $+0.052$ meV, while the gap near $k=0$ falls by 0.357 meV. In this case the line moves slightly up. The sign depends on the distribution: for thermal electrons and holes at $10^9$ cm⁻², with $2f$ replaced by $f_e+f_h$, the same formula gives $+0.10$ meV at 10 K, $-0.004$ meV at 77 K and $-0.025$ meV at 300 K. Populations that remain coherent with the probe would add further terms.

**Q.** And the scattering?

**A.** Assume a separate thermal plasma with $2\times10^9$ cm⁻² of each carrier. Diagonal dephasing alone would give a half-width of 0.032 meV. In-scattering reduces it to 0.0075 meV, a factor of about 4. The dephasing time is $0.658\ {\rm meV\,ps}/0.0075\ {\rm meV}\simeq88$ ps. These values contain only the direct self-energy. The exchange term of the second Born self-energy is also linear in $p$ and in plasma density; it lowers the half-width to about 0.0056 meV for a plasma shared between two spins, and to about 0.0037 meV if all carriers have the spin of the pair. Static screening is outside its regime here, because the transferred energy, about 16 meV on average, far exceeds the plasma energy of about 1.5 meV; dynamic screening raises the direct width by about 8%. The values also keep the unscreened $E_b$ and $\phi_k$. With the exciton statically screened by the same plasma, $E_b$ is 7.0 meV, the half-width 0.012 meV and the time about 55 ps. The imaginary part of the same integral shifts the line by about $-0.13$ meV, far more than the width.

The missing elastic channel, estimated with the same screened interaction but a bound final state, and without carrier exchange, contributes 0.0031 meV. It is not the largest missing part. If the plane-wave final states are replaced by the true pair eigenstates, excited bound levels give about 0.02 meV and the Coulomb continuum 0.008 to 0.009 meV. The direct Born width is then about 0.032 meV, four times the direct ansatz value, and the dephasing time about 20 ps; with a statically screened pair spectrum they are about 0.036 meV and 18 ps. Carrier exchange comes on top: its Born estimate, above 0.1 meV per carrier species, exceeds the s-wave unitarity limit, about 0.06 meV for electrons and 0.045 meV for holes, and shows only that exchange is large. The ansatz result is thus far from a complete carrier-induced linewidth.

**Q.** How close is this to a real well?

**A.** A binding energy near 10 meV is typical of such wells, but the model is uncertain at the meV level. Allowing for penetration into a 250 meV barrier lowers the binding to 7.8 meV. A heavier in-plane hole, 0.34 $m_0$, raises it to 10.3 meV. Static plasma screening would weaken it by 1.4 meV at first order, although the accompanying gap shift, not computed here, moves the line the other way. The light-hole band lies about 31 meV away in the infinite-barrier estimate, but only 15 to 18 meV away for hole barriers of 150 to 250 meV. That is about twice the binding energy, so band mixing remains.

The lattice adds a further width. Absorption of longitudinal optical phonons by a free electron in a strictly two-dimensional layer gives a half-width of about 0.018 meV at 77 K, above the direct ansatz width of 0.0075 meV though below the 0.032 meV found with true pair states. For the exciton in the 10 nm well, summed over its final states, the Born value is about 0.024 meV. At 300 K these become about 1.3 and 1.8 meV, so at this plasma density a room-temperature device needs phonon self-energies first. At 77 K acoustic phonons matter more than optical ones: deformation-potential absorption by the exciton at rest gives about 0.05 to 0.08 meV for total deformation potentials of 8.3 to 10.5 eV. Radiative decay of the coherent exciton adds about 0.016 meV if 0.5 nm is the full length of the dipole vector, and 0.032 meV if it is the component of the circular heavy-hole dipole along a linearly polarized field. Kane energies of 23 to 29 eV give 0.023 to 0.030 meV, three to four times the direct ansatz width. Neither is contained in the equations above, nor is interface disorder.

**Q.** When would you distrust the equations themselves?

**A.** The mean-field terms are the complete first-order dynamics from an uncorrelated start. At strong coupling, or when the plasma screens the interaction appreciably, neglected correlations can become comparable with them. The scattering terms fail sooner when bound intermediate states, repeated collisions or initial correlations matter. The dilute width also needs a nondegenerate plasma; here the electron occupation of each spin state at $k=0$ is 0.011, with the density shared between two spins. The remaining values are in the numerical output.

## Calculated quantities

```
RING MODEL (hbar = 1, dimensionless)
mean-field derivative, largest error: 2.4e-16
second-order collision, relative error: 1.2e-04
collision error ratio on doubling V: 8.13
purity change ratio on doubling V: 4.00
free reconstruction error ratio: 2.00
mean-field reconstruction error ratio: 4.00
at V scale 0.1, free reconstruction error: 11.42 %
at V scale 0.1, mean-field reconstr. error: 1.637 %
at V scale 0.1, free-GKBA collision error: 5.1 %
collision sum over k / largest element: 2.5e-16
dilute difference formula, relative error: 9.1e-05
QUANTUM WELL, rough GaAs-like inputs
electron, in-plane hole mass: 0.067, 0.11 m0
static, high-frequency permittivity: 12.9, 10.9
well width: 10.0 nm; temperature: 77 K
thermal energy: 6.64 meV
dipole length: 0.5 nm; peak field: 0.001 MV/cm
pulse intensity FWHM: 1.0 ps
Bohr radius: 16.39 nm; Rydberg: 3.404 meV
2D binding, numerical: 13.56 meV; 4 Ry: 13.62 meV
binding in the well: 8.44 meV
bare half Rabi energy dE0/2: 0.0250 meV
renormalized value at pulse peak, k~0: 0.7660 meV
field enhancement at pulse peak: 30.64
pair density after pulse: 1.010e+09 cm^-2
linear-response density: 1.012e+09 cm^-2
free-carrier density, pulse at gap: 2.767e+07 cm^-2
largest occupation after pulse: 0.0322
gap shift at k~0 from populations: -0.357 meV
first-order exciton shift, energy part: -0.225 meV
first-order exciton shift, field part: 0.276 meV
exciton shift, frozen populations: 0.052 meV
plasma density: 2.0e+09 cm^-2 each species
screening wave number: 0.00423 nm^-1
collision half-width, diagonal only: 0.0316 meV
collision half-width, with in-scattering: 0.0075 meV
corresponding dephasing time: 88.1 ps
NEGLECTED EFFECTS
elastic exciton-carrier half-width: 0.0031 meV
binding loss by static screening: 1.403 meV
barrier height: 250 meV; effective width: 13.02 nm
binding at effective width: 7.77 meV
binding with hole mass 0.34: 10.31 meV
light-hole z mass: 0.09 m0; splitting: 30.7 meV
electron plasma occupation at k=0: 0.0108
LO phonon energy: 36 meV; coupling: 0.072
LO half-width at 77 K: 0.0179 meV
LO half-width at 300 K: 1.34 meV
half Rabi energy / gap of 1.5 eV: 1.7e-05
```
